# Why Two Equivalent Electrons Have Only Terms with L+S Even: verification in Python

```python
"""
Result under test: two equivalent electrons (same n and l) form exactly the
terms with L + S even, each once.  The cause is the exchange symmetry
    <j m2 j m1 | J M> = (-1)^(2j-J) <j m1 j m2 | J M>.
Symbols: l orbital quantum number of one electron; m its projection;
L, S total orbital and spin quantum numbers; M_L, M_S their projections;
j, J the same for a general pair of equal angular momenta.
Angular momenta are in units of hbar.  The term lists are obtained without
coupling coefficients, by diagonalizing L^2 and S^2 among Slater determinants.
"""
from collections import Counter
from itertools import combinations
from math import comb, sqrt

import numpy as np
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

LETTERS = "SPDFGHIKLM"


def coupled_states(twice_j):
    """Map (J, M) to the matrix of coefficients; index i means m = j - i."""
    j = Rational(twice_j, 2)
    size = twice_j + 1
    states = {}
    for J in range(twice_j % 2 * 0, twice_j + 1):
        for M in range(-J, J + 1):
            matrix = np.zeros((size, size))
            for i in range(size):
                k = twice_j - M - i
                if 0 <= k < size:
                    matrix[i, k] = float(
                        clebsch_gordan(j, j, J, j - i, j - k, M))
            states[J, M] = matrix
    return states


def top_state_from_recursion(twice_j, J):
    """State with M = J fixed only by the condition J_plus |J J> = 0."""
    j = twice_j / 2

    def raising(m):
        return sqrt((j - m) * (j + m + 1))

    size = twice_j + 1
    matrix = np.zeros((size, size))
    coefficient = 1.0
    matrix[0, twice_j - J] = coefficient
    for i in range(1, twice_j - J + 1):
        m = j - i
        coefficient *= -raising(J - m - 1) / raising(m)
        matrix[i, twice_j - J - i] = coefficient
    return matrix / np.linalg.norm(matrix)


def make_orbitals(l, shells=1):
    """Spin-orbitals (shell, m, twice the spin projection)."""
    return [(n, m, s) for n in range(shells)
            for m in range(l, -l - 1, -1) for s in (1, -1)]


def many_electron_matrix(one_electron, determinants):
    """Matrix of a sum of one-electron operators among determinants."""
    position = {det: i for i, det in enumerate(determinants)}
    result = np.zeros((len(determinants), len(determinants)))
    for column, det in enumerate(determinants):
        for place, old in enumerate(det):
            for new in np.nonzero(one_electron[:, old])[0]:
                changed = list(det)
                changed[place] = int(new)
                if len(set(changed)) < len(changed):
                    continue
                inversions = sum(a > b for a, b in combinations(changed, 2))
                row = position[tuple(sorted(changed))]
                result[row, column] += ((-1) ** inversions
                                        * one_electron[new, old])
    return result


def find_terms(l, orbitals, determinants):
    """Count the terms (L, S) by diagonalizing L^2 + 100 S^2."""
    size = len(orbitals)
    where = {orbital: i for i, orbital in enumerate(orbitals)}
    l_plus, s_plus = np.zeros((size, size)), np.zeros((size, size))
    for (n, m, s), i in where.items():
        if m < l:
            l_plus[where[n, m + 1, s], i] = sqrt(l * (l + 1) - m * (m + 1))
        if s == -1:
            s_plus[where[n, m, 1], i] = 1.0
    l_z = np.diag([float(m) for _, m, _ in orbitals])
    s_z = np.diag([s / 2 for _, _, s in orbitals])
    squares = []
    for plus, z in ((l_plus, l_z), (s_plus, s_z)):
        big_plus = many_electron_matrix(plus, determinants)
        big_z = many_electron_matrix(z, determinants)
        squares.append(big_plus.T @ big_plus + big_z @ big_z + big_z)
    assert np.allclose(squares[0] @ squares[1], squares[1] @ squares[0])
    degeneracy = Counter()
    for value in np.linalg.eigvalsh(squares[0] + 100 * squares[1]):
        S = max(s for s in range(6) if 100 * s * (s + 1) <= value + 1e-6)
        rest = value - 100 * S * (S + 1)
        L = round((sqrt(1 + 4 * max(rest, 0.0)) - 1) / 2)
        assert abs(rest - L * (L + 1)) < 1e-8
        degeneracy[L, S] += 1
    terms = {}
    for (L, S), count in degeneracy.items():
        number, remainder = divmod(count, (2 * L + 1) * (2 * S + 1))
        assert remainder == 0
        terms[L, S] = number
    return terms


def subshell_terms(l, electrons):
    orbitals = make_orbitals(l)
    determinants = list(combinations(range(len(orbitals)), electrons))
    return find_terms(l, orbitals, determinants), len(determinants)


def show(terms):
    return " ".join(f"{2 * S + 1}{LETTERS[L]}" + (f"(x{n})" if n > 1 else "")
                    for (L, S), n in sorted(terms.items()))


# Exchange symmetry and alternating signs, integer and half-integer j.
coupled = {twice_j: coupled_states(twice_j) for twice_j in (1, 2, 3, 4, 6)}
tested = 0
for twice_j, states in coupled.items():
    for (J, M), matrix in states.items():
        assert abs(np.linalg.norm(matrix) - 1) < 1e-12
        assert np.allclose(matrix.T, (-1) ** (twice_j - J) * matrix,
                           atol=1e-12)
        tested += 1
        if M == J:
            assert np.allclose(matrix, top_state_from_recursion(twice_j, J),
                               atol=1e-12)
print("Coupled states tested for exchange symmetry (count):", tested)

print("p2 orbital states, M=0, coefficients for m1 = 1, 0, -1:")
for L in range(3):
    matrix = coupled[2][L, 0]
    values = [matrix[i, 2 - i] for i in range(3)]
    sign = round(float(np.sum(matrix * matrix.T)))
    print(f"  L={L}: " + " ".join(f"{v:9.6f}" for v in values)
          + f"   exchange sign {sign:+d}")
print("Two spins, M_S=0, coefficients for (up,down), (down,up):")
for S in range(2):
    matrix = coupled[1][S, 0]
    sign = round(float(np.sum(matrix * matrix.T)))
    print(f"  S={S}: {matrix[0, 1]:9.6f} {matrix[1, 0]:9.6f}"
          f"   exchange sign {sign:+d}")
top = coupled[4][2, 2]
print("d2 top state L=2, M=2, coefficients for m1 = 2, 1, 0:")
print("  " + " ".join(f"{top[i, 2 - i]:9.6f}" for i in range(3)))

# Antisymmetrize every coupled orbital-spin state.
print("p2: squared norm left after antisymmetrization:")
for l in (1, 2, 3):
    for (L, M_L), orbital_part in coupled[2 * l].items():
        for (S, M_S), spin_part in coupled[1].items():
            state = np.einsum("ab,cd->acbd", orbital_part, spin_part)
            projected = (state - state.transpose(2, 3, 0, 1)) / 2
            norm = float(np.sum(projected ** 2))
            assert abs(norm - (1 if (L + S) % 2 == 0 else 0)) < 1e-12
            if l == 1 and M_L == L and M_S == S:
                print(f"  {2 * S + 1}{LETTERS[L]} (L+S={L + S}): {norm:.6f}")

# Terms from determinants alone, compared with the rule.
print("Terms of two equivalent electrons, from diagonalization:")
equivalent = {}
for l in range(5):
    terms, states = subshell_terms(l, 2)
    equivalent[l] = terms
    rule = {(L, S): 1 for L in range(2 * l + 1) for S in (0, 1)
            if (L + S) % 2 == 0}
    assert terms == rule
    singlet = sum(n * (2 * L + 1) for (L, S), n in terms.items() if S == 0)
    triplet = sum(n * (2 * L + 1) for (L, S), n in terms.items() if S == 1)
    assert singlet == (l + 1) * (2 * l + 1)
    assert triplet == l * (2 * l + 1)
    assert singlet + 3 * triplet == comb(4 * l + 2, 2)
    assert states == (2 * l + 1) * (4 * l + 1)
    print(f"  {'spdfg'[l]}2: {show(terms)}")
    print(f"      states {states} = {singlet} + 3 x {triplet}")

# Determinants of p2 sorted by projections.
p_orbitals = make_orbitals(1)
table = Counter()
for a, b in combinations(p_orbitals, 2):
    table[a[1] + b[1], (a[2] + b[2]) // 2] += 1
for (M_L, M_S) in [(x, y) for x in range(-2, 3) for y in (-1, 0, 1)]:
    from_terms = sum(n for (L, S), n in equivalent[1].items()
                     if abs(M_L) <= L and abs(M_S) <= S)
    assert table[M_L, M_S] == from_terms
print("p2 determinants, counts for M_L = 2, 1, 0, -1, -2:")
for M_S in (1, 0, -1):
    print(f"  M_S={M_S:2d}: "
          + " ".join(str(table[M_L, M_S]) for M_L in range(2, -3, -1)))

# Where the rule stops: inequivalent electrons and more than two electrons.
two_shells = make_orbitals(1, shells=2)
pairs = [(a, b) for a, b in combinations(range(len(two_shells)), 2)
         if two_shells[a][0] != two_shells[b][0]]
inequivalent = find_terms(1, two_shells, pairs)
assert inequivalent == {(L, S): 1 for L in range(3) for S in (0, 1)}
print(f"np n'p (inequivalent), {len(pairs)} states: {show(inequivalent)}")

p4_terms, p4_states = subshell_terms(1, 4)
d8_terms, d8_states = subshell_terms(2, 8)
assert p4_terms == equivalent[1] and d8_terms == equivalent[2]
print(f"p4 (two holes), {p4_states} states: {show(p4_terms)}")
print(f"d8 (two holes), {d8_states} states: {show(d8_terms)}")

d4_terms, d4_states = subshell_terms(2, 4)
odd_terms = {key: n for key, n in d4_terms.items() if sum(key) % 2 == 1}
assert odd_terms
print(f"d4, {d4_states} states: {show(d4_terms)}")
print(f"d4 terms with L+S odd: {show(odd_terms)}")

print("PASS")
```

It prints:

```
Coupled states tested for exchange symmetry (count): 103
p2 orbital states, M=0, coefficients for m1 = 1, 0, -1:
  L=0:  0.577350 -0.577350  0.577350   exchange sign +1
  L=1:  0.707107  0.000000 -0.707107   exchange sign -1
  L=2:  0.408248  0.816497  0.408248   exchange sign +1
Two spins, M_S=0, coefficients for (up,down), (down,up):
  S=0:  0.707107 -0.707107   exchange sign -1
  S=1:  0.707107  0.707107   exchange sign +1
d2 top state L=2, M=2, coefficients for m1 = 2, 1, 0:
   0.534522 -0.654654  0.534522
p2: squared norm left after antisymmetrization:
  1S (L+S=0): 1.000000
  3S (L+S=1): 0.000000
  1P (L+S=1): 0.000000
  3P (L+S=2): 1.000000
  1D (L+S=2): 1.000000
  3D (L+S=3): 0.000000
Terms of two equivalent electrons, from diagonalization:
  s2: 1S
      states 1 = 1 + 3 x 0
  p2: 1S 3P 1D
      states 15 = 6 + 3 x 3
  d2: 1S 3P 1D 3F 1G
      states 45 = 15 + 3 x 10
  f2: 1S 3P 1D 3F 1G 3H 1I
      states 91 = 28 + 3 x 21
  g2: 1S 3P 1D 3F 1G 3H 1I 3K 1L
      states 153 = 45 + 3 x 36
p2 determinants, counts for M_L = 2, 1, 0, -1, -2:
  M_S= 1: 0 1 1 1 0
  M_S= 0: 1 2 3 2 1
  M_S=-1: 0 1 1 1 0
np n'p (inequivalent), 36 states: 1S 3S 1P 3P 1D 3D
p4 (two holes), 15 states: 1S 3P 1D
d8 (two holes), 45 states: 1S 3P 1D 3F 1G
d4, 210 states: 1S(x2) 3P(x2) 1D(x2) 3D 5D 1F 3F(x2) 1G(x2) 3G 3H 1I
d4 terms with L+S odd: 3D 1F 3G
PASS
```
